# One von Weizsäcker coefficient cannot match both the first wave-number correction to the Lindhard response at long wavelength and its leading term at short wavelength: a program that tests the result

```python
"""
Result under test (Hartree atomic units):
the kinetic functional  T[n] = C_F int n^(5/3) + lam int |grad n|^2/(8 n)
gives a uniform gas the static response  chi = -(kF/pi^2) / (1 + 3 lam eta^2),
eta = q/(2 kF).  The exact independent-electron response is
chi = -(kF/pi^2) F(eta), with F the Lindhard function.
lam = 1/9 agrees with F through eta^2 at small eta;
lam = 1 agrees with the leading term 1/(3 eta^2) at large eta.
n0: mean density, kF: Fermi wave number, v0: amplitude of v0 cos(q x).
"""
import numpy as np
import sympy as sp

C_F = 0.3 * (3 * np.pi**2) ** (2 / 3)


def lindhard(eta):
    if eta == 1.0:
        return 0.5
    return 0.5 + (1 - eta**2) / (4 * eta) * np.log(abs((1 + eta) / (1 - eta)))


def functional_response(eta, lam):
    return 1 / (1 + 3 * lam * eta**2)


def needed_lambda(eta):
    return (1 / lindhard(eta) - 1) / (3 * eta**2)


def kernel_from_energy(n0, q, lam, a=1e-3):
    """Second difference of the mean kinetic energy density."""
    phase = 2 * np.pi * np.arange(64) / 64

    def energy(s):
        n = n0 * (1 + s * np.cos(phase))
        dn = -n0 * s * q * np.sin(phase)
        return np.mean(C_F * n ** (5 / 3) + lam * dn**2 / (8 * n))

    return 2 * (energy(a) - 2 * energy(0.0) + energy(-a)) / (a * n0) ** 2


def amplitude_from_euler(n0, q, lam, v0, points=16):
    """Newton solution of the full nonlinear Euler equation, phi = sqrt(n)."""
    phase = 2 * np.pi * np.arange(points) / points
    wave = q * np.fft.fftfreq(points, 1 / points)
    second = np.real(np.fft.ifft(
        -(wave**2)[:, None] * np.fft.fft(np.eye(points), axis=0), axis=0))
    v = v0 * np.cos(phase)
    phi = np.full(points, np.sqrt(n0))
    mu = 5 / 3 * C_F * n0 ** (2 / 3)
    for _ in range(12):
        res = np.empty(points + 1)
        res[:-1] = (-lam / 2 * second @ phi + 5 / 3 * C_F * phi ** (7 / 3)
                    + (v - mu) * phi)
        res[-1] = np.mean(phi**2) - n0
        jac = np.zeros((points + 1, points + 1))
        jac[:-1, :-1] = -lam / 2 * second + np.diag(
            35 / 9 * C_F * phi ** (4 / 3) + v - mu)
        jac[:-1, -1] = -phi
        jac[-1, :-1] = 2 * phi / points
        step = np.linalg.solve(jac, -res)
        phi = phi + step[:-1]
        mu += step[-1]
    return 2 * np.mean(phi**2 * np.cos(phase))


def amplitude_from_orbitals(kF, q, v0, nk=4000, gmax=8):
    """Diagonalize p^2/2 + v0 cos(qx), fill all states below kF^2/2.
    Transverse motion is free: (mu - e)/pi electrons per area, both spins."""
    k = q * ((np.arange(nk) + 0.5) / nk - 0.5)
    g = np.arange(-gmax, gmax + 1)
    size = len(g)
    ham = np.zeros((nk, size, size))
    i = np.arange(size)
    ham[:, i, i] = 0.5 * (k[:, None] + q * g[None, :]) ** 2
    ham[:, i[:-1], i[1:]] = v0 / 2
    ham[:, i[1:], i[:-1]] = v0 / 2
    e, c = np.linalg.eigh(ham)
    weight = np.maximum(kF**2 / 2 - e, 0) / np.pi
    cosine = 2 * np.sum(c[:, :-1, :] * c[:, 1:, :], axis=1)
    return q / (2 * np.pi) * np.mean(np.sum(weight * cosine, axis=1))


# Model gas
r_s, v0 = 4.0, 1e-4
n0 = 3 / (4 * np.pi * r_s**3)
kF = (3 * np.pi**2 * n0) ** (1 / 3)
print(f"r_s = {r_s:.1f} bohr, v0 = {v0:.4f} hartree")
print(f"n0 = {n0:.6f} bohr^-3, kF = {kF:.5f} bohr^-1")
print(f"Fermi energy = {kF**2 / 2:.5f} hartree")
print(f"pi^2/kF = {np.pi**2 / kF:.4f} hartree bohr^3")
print(f"kF/pi^2 = {kF / np.pi**2:.6f} hartree^-1 bohr^-3")

# Kernel: energy differences against the formula (error of order a^2 = 1e-6)
print("Kernel K from energy differences, hartree bohr^3:")
for lam, name in ((1 / 9, "1/9"), (1.0, "1")):
    for eta in (0.25, 0.5, 2.0, 4.0):
        K = kernel_from_energy(n0, 2 * kF * eta, lam)
        formula = np.pi**2 / kF / functional_response(eta, lam)
        assert abs(K / formula - 1) < 1e-5
        if eta in (0.5, 2.0):
            print(f"  lambda = {name}, eta = {eta:.1f}: K = {K:.4f}")

# Density amplitudes; tolerances cover terms nonlinear in v0 and the k grid
print("Density amplitude, 1e-6 bohr^-3 (orbitals; lambda=1/9; lambda=1):")
for eta in (0.25, 0.5, 2.0, 4.0):
    q = 2 * kF * eta
    exact = amplitude_from_orbitals(kF, q, v0)
    assert abs(exact / (-kF / np.pi**2 * lindhard(eta) * v0) - 1) < 1e-4
    row = []
    for lam in (1 / 9, 1.0):
        amp = amplitude_from_euler(n0, q, lam, v0)
        linear = -kF / np.pi**2 * functional_response(eta, lam) * v0
        assert abs(amp / linear - 1) < 1e-5
        row.append(amp)
    print(f"  eta={eta:.2f} q={q:.4f} bohr^-1: {exact * 1e6:.4f}; "
          f"{row[0] * 1e6:.4f}; {row[1] * 1e6:.4f}")

# Symbolic expansions of the Lindhard function and its inverse
x = sp.symbols("x", positive=True)
log_series = sp.series(sp.log(1 + x) - sp.log(1 - x), x, 0, 12).removeO()
half = sp.Rational(1, 2)
F_small = sp.expand(half + (1 - x**2) * log_series / (4 * x))
F_large = sp.expand(half + (1 - 1 / x**2) * x * log_series / 4)  # x = 1/eta
inv_small = sp.expand(sp.series(1 / F_small, x, 0, 6).removeO())
inv_large = sp.expand(
    sp.series(1 / sp.expand(F_large / x**2), x, 0, 4).removeO())
s0, s2, s4 = [inv_small.coeff(x, p) for p in (0, 2, 4)]
l0, l2 = [inv_large.coeff(x, p) for p in (0, 2)]
assert s0 == 1 and s2 / 3 == sp.Rational(1, 9) and s4 == sp.Rational(8, 45)
assert l0 / 3 == 1 and l2 == -sp.Rational(3, 5)
assert F_small.coeff(x, 2) == -sp.Rational(1, 3)
assert F_small.coeff(x, 4) == -sp.Rational(1, 15)
assert F_large.coeff(x, 0) == 0
assert F_large.coeff(x, 2) == sp.Rational(1, 3)
assert F_large.coeff(x, 4) == sp.Rational(1, 15)
print(f"Small eta: 1/F = {s0} + ({s2}) eta^2 + ({s4}) eta^4 + ...")
print(f"Large eta: 1/F = ({l0}) eta^2 + ({l2}) + ...")
print(f"lambda from small eta = {s2 / 3}, from large eta = {l0 / 3}")
print(f"Constant left over in 1/F at large eta, lambda=1: {1 - l2}")

# Limits and monotonic course of the lambda that would be needed
assert abs(needed_lambda(0.01) - 1 / 9) < 1e-5
assert abs(needed_lambda(50.0) - 1) < 3e-4
course = [needed_lambda(e) for e in np.geomspace(0.05, 20, 400)]
assert np.all(np.diff(course) > 0)
gap = 1 / functional_response(50.0, 1.0) - 1 / lindhard(50.0)
assert abs(gap - 1.6) < 1e-3

print("eta; F; F_1/9 (error %); F_1 (error %); lambda needed:")
for eta in (0.1, 0.25, 0.5, 1.0, 2.0, 4.0, 10.0):
    F = lindhard(eta)
    A = functional_response(eta, 1 / 9)
    B = functional_response(eta, 1.0)
    print(f"  {eta:.2f}; {F:.6f}; {A:.6f} ({100 * (A / F - 1):+.3f}); "
          f"{B:.6f} ({100 * (B / F - 1):+.3f}); {needed_lambda(eta):.4f}")

# Logarithmic slope of F at eta = 1: equal change for each tenfold finer step
widths = (1e-2, 1e-3, 1e-4, 1e-5)
slopes = [(lindhard(1 + d) - lindhard(1 - d)) / (2 * d) for d in widths]
assert np.allclose(np.diff(slopes), -np.log(10) / 2, atol=1e-3)
print("Slope of F across eta = 1 (half-width: slope):")
for d, slope in zip(widths, slopes):
    print(f"  {d:.0e}: {slope:.4f}")
for lam, name in ((1 / 9, "1/9"), (1.0, "1")):
    fine = [(functional_response(1 + d, lam) - functional_response(1 - d, lam))
            / (2 * d) for d in (1e-3, 1e-4)]
    assert abs(fine[1] - fine[0]) < 1e-5
    print(f"Slope of F_lambda at eta = 1, lambda = {name}: {fine[1]:.4f}")

print("verified")
```

Output:

```
r_s = 4.0 bohr, v0 = 0.0001 hartree
n0 = 0.003730 bohr^-3, kF = 0.47979 bohr^-1
Fermi energy = 0.11510 hartree
pi^2/kF = 20.5707 hartree bohr^3
kF/pi^2 = 0.048613 hartree^-1 bohr^-3
Kernel K from energy differences, hartree bohr^3:
  lambda = 1/9, eta = 0.5: K = 22.2849
  lambda = 1/9, eta = 2.0: K = 47.9983
  lambda = 1, eta = 0.5: K = 35.9987
  lambda = 1, eta = 2.0: K = 267.4191
Density amplitude, 1e-6 bohr^-3 (orbitals; lambda=1/9; lambda=1):
  eta=0.25 q=0.2399 bohr^-1: -4.7587; -4.7621; -4.0937
  eta=0.50 q=0.4798 bohr^-1: -4.4334; -4.4873; -2.7779
  eta=2.00 q=1.9192 bohr^-1: -0.4279; -2.0834; -0.3739
  eta=4.00 q=3.8383 bohr^-1: -0.1026; -0.7676; -0.0992
Small eta: 1/F = 1 + (1/3) eta^2 + (8/45) eta^4 + ...
Large eta: 1/F = (3) eta^2 + (-3/5) + ...
lambda from small eta = 1/9, from large eta = 1
Constant left over in 1/F at large eta, lambda=1: 8/5
eta; F; F_1/9 (error %); F_1 (error %); lambda needed:
  0.10; 0.996660; 0.996678 (+0.002); 0.970874 (-2.587); 0.1117
  0.25; 0.978899; 0.979592 (+0.071); 0.842105 (-13.974); 0.1150
  0.50; 0.911980; 0.923077 (+1.217); 0.571429 (-37.342); 0.1287
  1.00; 0.500000; 0.750000 (+50.000); 0.250000 (-50.000); 0.3333
  2.00; 0.088020; 0.428571 (+386.900); 0.076923 (-12.608); 0.8634
  4.00; 0.021101; 0.157895 (+648.282); 0.020408 (-3.283); 0.9665
  10.00; 0.003340; 0.029126 (+772.035); 0.003322 (-0.532); 0.9947
Slope of F across eta = 1 (half-width: slope):
  1e-02: -2.6493
  1e-03: -3.8005
  1e-04: -4.9517
  1e-05: -6.1030
Slope of F_lambda at eta = 1, lambda = 1/9: -0.3750
Slope of F_lambda at eta = 1, lambda = 1: -0.3750
verified
```
